# Local Doping from the Bias Derivative of Inverse-Squared Depletion Capacitance: verification in Python

```python
"""Doping profile from capacitance of a reverse-biased metal/n-semiconductor contact.
Result under test: W = eps/C and N(W) = 2/(q eps d(C^-2)/dV).
V: reverse bias (V), C: capacitance per area (F/cm2), N: donor density (cm^-3),
W: depth (cm), eps: permittivity (F/cm), q: elementary charge (C).
The formula is tested on a sharp-edge depletion model and on the nonlinear
Poisson equation with Boltzmann electrons, which contains the Debye tail.
Material parameters are rough values for nickel silicide on As-doped silicon.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid, cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

Q = sc.e
EPS_R = 11.7
EPS = EPS_R * sc.epsilon_0 / 100.0
NM = 1e-7                       # one nanometre in cm
BARRIER = 0.65                  # eV
NC300 = 2.8e19                  # conduction-band density of states, cm^-3
BACKGROUND = 2e16               # cm^-3
BUMP, CENTER, SIGMA = 4e16, 350 * NM, 60 * NM
DONOR_DEPTH = 0.054             # eV, arsenic level below the band
NREF = 1e16                     # reference density for the potential
NODES, WEIGHTS = np.polynomial.legendre.leggauss(300)


def thermal_voltage(T):
    return sc.k * T / Q


def band_density(T):
    return NC300 * (T / 300.0) ** 1.5


def make_density(bump, center, sigma, base=BACKGROUND):
    return lambda x: base + bump * np.exp(-0.5 * ((x - center) / sigma) ** 2)


def moment(density, w, power):
    x = 0.5 * w * (NODES + 1)
    return 0.5 * w * np.sum(WEIGHTS * x ** power * density(x))


def built_in(base, T=300.0):
    return BARRIER - thermal_voltage(T) * np.log(band_density(T) / base)


def depletion_bias(density, w):
    """Bias that places a sharp edge at w, with the thermal offset."""
    return (Q / EPS * moment(density, w, 1)
            - built_in(BACKGROUND) + thermal_voltage(300.0))


def solve_contact(density, V, T=300.0, length=1200 * NM, h=NM, b=0.0):
    """Nonlinear Poisson solution; u = potential/(kT/q).
    b > 0 admits neutral donors N*n*b/(1+n*b); V=None means no contact.
    Returns W=eps/C from linear response, positions, net charge density/q, n."""
    vt = thermal_voltage(T)
    lam = EPS * vt / Q
    x = h * np.arange(int(round(length / h)) + 1)
    donors = density(x) * np.ones_like(x)
    u = np.log(2 * donors / (1 + np.sqrt(1 + 4 * b * donors)) / NREF)
    if V is not None:
        u[0] = np.log(band_density(T) / NREF) - (BARRIER + V) / vt
    N = donors[1:-1]
    bands = np.ones((3, len(N)))

    def electron_terms():
        n = NREF * np.exp(u[1:-1])
        bound = N * n * b / (1 + n * b)
        return n, n + bound, n + bound / (1 + n * b)

    converged = False
    for _ in range(200):
        n, negative, response = electron_terms()
        residual = u[2:] - 2 * u[1:-1] + u[:-2] - h * h * (negative - N) / lam
        bands[1] = -2 - h * h * response / lam
        step = solve_banded((1, 1), bands, -residual)
        u[1:-1] += step
        if np.max(np.abs(step)) < 1e-7:
            converged = True
            break
    assert converged, "Poisson iteration did not converge"
    n, negative, response = electron_terms()
    bands[1] = -2 - h * h * response / lam
    source = np.zeros(len(N))
    source[0] = 1.0             # surface potential lowered by one unit
    change = solve_banded((1, 1), bands, source)
    return h / (1 + change[0]), x[1:-1], N - negative, n


def reading(density, V, dV=0.01, **options):
    """Depth and density as a measurement would report them."""
    w_hi = solve_contact(density, V + dV, **options)[0]
    w_lo = solve_contact(density, V - dV, **options)[0]
    slope = (w_hi ** 2 - w_lo ** 2) / (EPS ** 2 * 2 * dV)
    return 0.5 * (w_hi + w_lo), 2 / (Q * EPS * slope)


def bias_for_depth(density, depth, **options):
    return brentq(lambda V: solve_contact(density, V, **options)[0] / depth - 1,
                  depletion_bias(density, 0.75 * depth),
                  depletion_bias(density, 1.25 * depth), xtol=1e-7)


layer = make_density(BUMP, CENTER, SIGMA)
vt = thermal_voltage(300.0)
lam = EPS * vt / Q

# Sharp-edge model: charge is found from the bias, then differentiated numerically.
def sharp_charge(total_drop):
    edge = brentq(lambda w: Q / EPS * moment(layer, w, 1) - total_drop,
                  10 * NM, 1000 * NM, xtol=1e-18, rtol=1e-14)
    return Q * moment(layer, edge, 0)


def sharp_capacitance(drop, d=0.003):
    return (sharp_charge(drop + d) - sharp_charge(drop - d)) / (2 * d)


sharp_errors, edge_errors = [], []
for w in np.array([200, 290, 350, 420, 550]) * NM:
    drop, d = Q / EPS * moment(layer, w, 1), 0.003
    slope = (sharp_capacitance(drop + d) ** -2
             - sharp_capacitance(drop - d) ** -2) / (2 * d)
    sharp_errors.append(abs(2 / (Q * EPS * slope) / layer(w) - 1))
    edge_errors.append(abs(EPS / sharp_capacitance(drop) / w - 1))
assert max(sharp_errors) < 1e-3     # finite bias step
assert max(edge_errors) < 1e-3

# Centroid law with the full tail, from two nonlinear solutions.
V_peak = bias_for_depth(layer, CENTER)
_, x, rho_hi, _ = solve_contact(layer, V_peak + 0.002)
_, _, rho_lo, _ = solve_contact(layer, V_peak - 0.002)
difference = rho_hi - rho_lo
W_charge = EPS * 0.004 / (Q * NM * np.sum(difference))
W_centroid = np.sum(x * difference) / np.sum(difference)
assert abs(W_charge / W_centroid - 1) < 1e-5
assert abs(W_charge / CENTER - 1) < 1e-4

# Uniform doping: slope, intercept, and donors that are partly neutral.
uniform_N = BACKGROUND + BUMP
uniform = make_density(0.0, CENTER, SIGMA, uniform_N)
_, N_uniform = reading(uniform, 2.0)
W_uniform = solve_contact(uniform, 2.0)[0]
intercept = Q * uniform_N * W_uniform ** 2 / (2 * EPS) - 2.0
assert abs(N_uniform / uniform_N - 1) < 1e-4
assert abs(intercept - (built_in(uniform_N) - vt)) < 2e-4
b_As = 2 * np.exp(DONOR_DEPTH / vt) / NC300
_, N_bound = reading(uniform, 2.0, b=b_As)
n_bound = solve_contact(uniform, 2.0, b=b_As)[3][-1]
neutral_fraction = 1 - n_bound / uniform_N
assert abs(N_bound / uniform_N - 1) < 1e-4 and neutral_fraction > 0.01

# Leading gradient correction at the peak, for a narrow and a broad layer.
def correction_ratio(N_read, sigma):
    log_curvature = -BUMP / (uniform_N * sigma ** 2)
    return (N_read - uniform_N) / (lam * log_curvature)


_, N_peak = reading(layer, V_peak)
broad_center, broad_sigma = 1500 * NM, 300 * NM
broad = make_density(BUMP, broad_center, broad_sigma)
grid = dict(length=3300 * NM, h=2 * NM)
V_broad = bias_for_depth(broad, broad_center, **grid)
_, N_broad = reading(broad, V_broad, dV=0.02, **grid)
ratio_narrow = correction_ratio(N_peak, SIGMA)
ratio_broad = correction_ratio(N_broad, broad_sigma)
assert abs(ratio_broad - 1) < 0.1
assert abs(ratio_broad - 1) < abs(ratio_narrow - 1)
_, x_eq, _, n_eq = solve_contact(layer, None)
n_peak = np.interp(CENTER, x_eq, n_eq)

# The formula for uniform doping returns a depth-weighted mean.
mean_reading = 2 * EPS * (V_peak + built_in(BACKGROUND) - vt) / (Q * CENTER ** 2)
weighted_mean = 2 * moment(layer, CENTER, 1) / CENTER ** 2
assert abs(mean_reading / weighted_mean - 1) < 0.03   # thermal terms at the edge

# Scans through the layer and through a thin layer of equal dose.
thin = make_density(6 * BUMP, CENTER, SIGMA / 6)


def scan(density):
    widths = np.linspace(175 * NM, 600 * NM, 140)
    data = np.array([reading(density, depletion_bias(density, w)) for w in widths])
    measured = trapezoid(data[:, 1], data[:, 0])
    true = moment(density, data[-1, 0], 0) - moment(density, data[0, 0], 0)
    return np.max(data[:, 1]), measured, true


layer_max, layer_dose, layer_true = scan(layer)
thin_max, thin_dose, thin_true = scan(thin)
assert abs(layer_dose / layer_true - 1) < 0.01
assert abs(thin_dose / thin_true - 1) < 0.01
assert thin_max < 0.85 * thin(CENTER)

# Sizes of neglected effects.
V_max = depletion_bias(layer, 600 * NM)
W_zero = solve_contact(layer, 0.0)[0]
W_max = solve_contact(layer, V_max)[0]
field_zero = Q / EPS * moment(layer, W_zero, 0)
field_max = Q / EPS * moment(layer, W_max, 0)
depth = np.linspace(0, W_max, 3001)
field = field_max - Q / EPS * cumulative_trapezoid(layer(depth), depth, initial=0)
field = np.maximum(field, 1.0)
alpha = np.maximum(7e5 * np.exp(-1.2e6 / field), 1.6e6 * np.exp(-2.0e6 / field))
ionization = trapezoid(alpha, depth)
assert ionization < 1
tunnel_energy = 0.5 * sc.hbar * np.sqrt(
    uniform_N * 1e6 / (0.19 * sc.m_e * EPS_R * sc.epsilon_0))
omega = 2 * np.pi * 1e6


def lowering(E):
    return np.sqrt(Q * E / (4 * np.pi * EPS))


def leakage_ratio(V, W, E, T):
    """Thermionic conductance divided by omega*C."""
    v = thermal_voltage(T)
    J = 110 * T ** 2 * np.exp(-(BARRIER - lowering(E)) / v)
    barrier_slope = lowering(E) / (2 * E * W)
    G = J / v * (np.exp(-V / v) + (1 - np.exp(-V / v)) * barrier_slope)
    return G * W / (omega * EPS)


wafer_resistance = 0.05 / (Q * BACKGROUND * 1000)
resistance_error = (omega * wafer_resistance * EPS / W_zero) ** 2
V_hot = bias_for_depth(layer, CENTER, T=400.0)
_, N_hot = reading(layer, V_hot, T=400.0)

# Worked evaluation from two capacitances.
V_pair = np.array([V_peak - 0.1, V_peak + 0.1])
C_pair = np.array([EPS / solve_contact(layer, V)[0] for V in V_pair])
inverse = C_pair ** -2
pair_slope = (inverse[1] - inverse[0]) / 0.2
pair_N = 2 / (Q * EPS * pair_slope)
pair_W = 0.5 * np.sum(EPS / C_pair)
assert abs(pair_N / N_peak - 1) < 0.01

print(f"Permittivity: {EPS:.5e} F/cm; relative {EPS_R}")
print(f"Barrier: {BARRIER:.2f} eV; band density of states: {NC300:.1e} cm^-3")
print(f"Thermal voltage at 300 K: {vt:.5f} V")
print(f"Background, added peak: {BACKGROUND:.1e}, {BUMP:.1e} cm^-3")
print(f"Layer centre, std deviation: {CENTER/NM:.0f}, {SIGMA/NM:.0f} nm")
print(f"Built-in potential (background): {built_in(BACKGROUND):.4f} V")
print(f"Debye length, background: {np.sqrt(lam/BACKGROUND)/NM:.2f} nm")
print(f"Debye length, layer peak: {np.sqrt(lam/uniform_N)/NM:.2f} nm")
print(f"Sharp-edge model, largest density error: {max(sharp_errors):.1e}")
print(f"Sharp-edge model, largest depth error: {max(edge_errors):.1e}")
print(f"Depth from dQ/dV, charge centroid: {W_charge/NM:.3f}, {W_centroid/NM:.3f} nm")
print(f"Uniform 6e16 cm^-3, density read: {N_uniform:.5e} cm^-3")
print(f"Uniform case, intercept as forward bias: {intercept:.5f} V")
print(f"Uniform case, V_bi - kT/q: {built_in(uniform_N)-vt:.5f} V")
print(f"Neutral As fraction at 6e16 cm^-3: {100*neutral_fraction:.2f} %")
print(f"Density read with neutral As: {N_bound:.5e} cm^-3")
print("Two-point evaluation at the layer peak:")
for V, C, inv in zip(V_pair, C_pair, inverse):
    print(f"  V = {V:.4f} V, C = {C*1e9:.4f} nF/cm2, C^-2 = {inv:.6e} cm4/F2")
print(f"  slope: {pair_slope:.5e} cm4/(F2 V)")
print(f"  depth: {pair_W/NM:.2f} nm = {pair_W*0.01/sc.value('Bohr radius'):.1f} bohr")
print(f"  density: {pair_N:.4e} cm^-3 = {pair_N*1e6:.4e} m^-3")
print(f"Small-step density at peak: {N_peak:.4e} cm^-3")
print(f"True doping at peak: {layer(CENTER):.4e} cm^-3")
print(f"Equilibrium electrons at peak: {n_peak:.4e} cm^-3")
print(f"Uniform-doping formula at peak: {mean_reading:.4e} cm^-3")
print(f"Depth-weighted mean doping: {weighted_mean:.4e} cm^-3")
print(f"Found/predicted correction, 60 nm layer: {ratio_narrow:.4f}")
print(f"Found/predicted correction, 300 nm layer: {ratio_broad:.4f}")
print("Bias (V), C (nF/cm2), depth (nm), density read, true doping (cm^-3):")
for V in (0.1, 1.0, 2.0, 3.0, 4.0, 6.0, 8.0):
    W, N_read = reading(layer, V)
    print(f"  {V:.1f}  {EPS/W*1e9:.3f}  {W/NM:.1f}  {N_read:.3e}  {layer(W):.3e}")
print(f"60 nm layer, dose read, true: {layer_dose:.4e}, {layer_true:.4e} cm^-2")
print(f"10 nm layer, highest scanned reading, true peak: {thin_max:.3e}, {thin(CENTER):.3e} cm^-3")
print(f"10 nm layer, dose read, true: {thin_dose:.4e}, {thin_true:.4e} cm^-2")
print(f"Largest bias and depth: {V_max:.3f} V, {W_max/NM:.1f} nm")
print(f"Largest field: {field_max/1e6:.3f} MV/cm")
print(f"Upper bound on ionization integral (breakdown at 1): {ionization:.3f}")
print(f"Image lowering, zero/largest bias: {lowering(field_zero):.4f}, "
      f"{lowering(field_max):.4f} eV")
print(f"Tunnelling energy E00 (light mass 0.19): {tunnel_energy*1000:.2f} meV")
print(f"Degeneracy correction n/(sqrt(8) Nc): {uniform_N/(np.sqrt(8)*NC300):.2e}")
for T in (300.0, 400.0):
    low = leakage_ratio(0.0, W_zero, field_zero, T)
    high = leakage_ratio(V_max, W_max, field_max, T)
    print(f"Thermionic G/(omega C), no tunnelling, 1 MHz, {T:.0f} K, zero/largest bias: {low:.2e}, {high:.2e}")
print(f"Wafer resistance (0.5 mm, 1000 cm2/Vs): {wafer_resistance:.4f} ohm cm2")
print(f"Relative C error from wafer resistance: {resistance_error:.1e}")
print(f"Peak density read at 400 K: {N_hot:.4e} cm^-3")
print("ALL CHECKS PASSED")
```

Printed output:

```
Permittivity: 1.03594e-12 F/cm; relative 11.7
Barrier: 0.65 eV; band density of states: 2.8e+19 cm^-3
Thermal voltage at 300 K: 0.02585 V
Background, added peak: 2.0e+16, 4.0e+16 cm^-3
Layer centre, std deviation: 350, 60 nm
Built-in potential (background): 0.4627 V
Debye length, background: 28.91 nm
Debye length, layer peak: 16.69 nm
Sharp-edge model, largest density error: 3.9e-06
Sharp-edge model, largest depth error: 3.0e-06
Depth from dQ/dV, charge centroid: 350.000, 350.000 nm
Uniform 6e16 cm^-3, density read: 6.00000e+16 cm^-3
Uniform case, intercept as forward bias: 0.46528 V
Uniform case, V_bi - kT/q: 0.46527 V
Neutral As fraction at 6e16 cm^-3: 3.24 %
Density read with neutral As: 6.00000e+16 cm^-3
Two-point evaluation at the layer peak:
  V = 2.7258 V, C = 29.8762 nF/cm2, C^-2 = 1.120342e+15 cm4/F2
  V = 2.9258 V, C = 29.3281 nF/cm2, C^-2 = 1.162607e+15 cm4/F2
  slope: 2.11325e+14 cm4/(F2 V)
  depth: 349.98 nm = 6613.8 bohr
  density: 5.7021e+16 cm^-3 = 5.7021e+22 m^-3
Small-step density at peak: 5.7038e+16 cm^-3
True doping at peak: 6.0000e+16 cm^-3
Equilibrium electrons at peak: 5.7087e+16 cm^-3
Uniform-doping formula at peak: 3.4442e+16 cm^-3
Depth-weighted mean doping: 3.4837e+16 cm^-3
Found/predicted correction, 60 nm layer: 0.9568
Found/predicted correction, 300 nm layer: 0.9986
Bias (V), C (nF/cm2), depth (nm), density read, true doping (cm^-3):
  0.1  56.449  183.5  2.203e+16  2.085e+16
  1.0  37.818  273.9  3.744e+16  3.791e+16
  2.0  32.228  321.4  5.308e+16  5.572e+16
  3.0  29.132  355.6  5.690e+16  5.983e+16
  4.0  26.732  387.5  5.088e+16  5.289e+16
  6.0  22.167  467.3  2.762e+16  2.591e+16
  8.0  17.895  578.9  2.015e+16  2.003e+16
60 nm layer, dose read, true: 1.4497e+12, 1.4538e+12 cm^-2
10 nm layer, highest scanned reading, true peak: 1.491e+17, 2.600e+17 cm^-3
10 nm layer, dose read, true: 1.4514e+12, 1.4519e+12 cm^-2
Largest bias and depth: 8.387 V, 600.0 nm
Largest field: 0.279 MV/cm
Upper bound on ionization integral (breakdown at 1): 0.131
Image lowering, zero/largest bias: 0.0252, 0.0586 eV
Tunnelling energy E00 (light mass 0.19): 3.05 meV
Degeneracy correction n/(sqrt(8) Nc): 7.58e-04
Thermionic G/(omega C), no tunnelling, 1 MHz, 300 K, zero/largest bias: 3.12e-02, 7.17e-04
Thermionic G/(omega C), no tunnelling, 1 MHz, 400 K, zero/largest bias: 1.75e+01, 2.91e-01
Wafer resistance (0.5 mm, 1000 cm2/Vs): 0.0156 ohm cm2
Relative C error from wafer resistance: 3.7e-05
Peak density read at 400 K: 5.6134e+16 cm^-3
ALL CHECKS PASSED
```
